Degenerate quantum capacitance of an InGaAs valley beneath 1.2 nm EOT

**Problem**

An InGaAs channel is separated from a metal gate by a high-k insulator. The equivalent oxide thickness (EOT) of the insulator is t = 1.2 nm: its capacitance per area equals that of 1.2 nm of SiO₂, with relative permittivity κₒₓ = 3.9. The electrons occupy one conduction-band valley with an isotropic, parabolic mass m = mᵣm₀, where mᵣ = 0.043 and m₀ is the free-electron mass. Confinement normal to the insulator leaves one occupied subband. Each in-plane momentum state holds two electrons, one per spin.

Let n be the electron density per area, μ the Fermi level, E₁ the subband bottom and E_F = μ − E₁. All capacitances are positive and per area, and e > 0.

(a) Find the quantum capacitance C_q in the degenerate limit.

(b) Find its value at temperature T = 300 K when E_F = 0.10 eV, and its limit for a dilute electron gas.

(c) Express C_q as a thickness of SiO₂, and find the gate capacitance if all the channel charge lies at the insulator surface.

(d) Let the charge occupy a well of width W = 10 nm with impenetrable walls and relative permittivity κ = 13.9, a rough value for InGaAs. No field leaves the back of the well. How does the gate capacitance change?

**Hints**

1. Count the momentum states inside a circle of radius k_F. The spin factor of two enters once.

2. Quantum capacitance measures the change of Fermi level, relative to the subband bottom, needed to add charge. The insulator does not enter this definition.

3. For (b), integrate a constant density of states times the Fermi function.

4. For (c), the Bohr radius a_B = 4πε₀ħ²/(m₀e²) removes ħ and e from the answer.

5. For (d), write the gate voltage as a sum of three parts that depend on n, then differentiate. First-order perturbation theory gives the shift of the subband energy at low density.

**Solution**

**(a) Degenerate limit**

Take a square of side L with periodic boundary conditions. The allowed momenta are spaced by 2π/L in each direction, so each occupies an area (2π/L)² in momentum space. At zero temperature the electrons fill a circle of radius k_F:

nL² = 2 · πk_F² / (2π/L)²

n = k_F²/(2π).

The parabolic band gives E_F = ħ²k_F²/(2m), or k_F² = 2mE_F/ħ². Therefore

n = D E_F, with D = m/(πħ²).

D is the density of states per area and energy, including spin. It is independent of energy because both the number of states and the kinetic energy grow as k².

Raising μ relative to E₁ by dμ corresponds to a voltage dμ/e and adds a charge of magnitude e dn. Hence

C_q = e dn/(dμ/e) = e² dn/dμ = e²D = me²/(πħ²).

From the definition of the Bohr radius, m₀e²/(πħ²) = 4ε₀/a_B, so

C_q = 4mᵣε₀/a_B.

With a_B = 0.052918 nm,

C_q = 4 × 0.043 × 8.854×10⁻¹² F/m / (5.2918×10⁻¹¹ m)
= 0.02878 F/m² = 2.88 µF/cm².

The corresponding density of states is D = 1.796×10¹³ eV⁻¹ cm⁻². A direct count of momentum states in a large periodic square, between 0.05 and 0.15 eV, gives the same value to four digits.

This is the requested contribution. It is proportional to the mass and does not depend on the EOT. Within this model it is also independent of density, provided the gas stays degenerate and the next subband stays empty.

**(b) Finite temperature and the dilute limit**

Measure energy x from the subband bottom. The density is

n = D ∫₀^∞ dx / [1 + exp((x − E_F)/kT)].

With u = (x − E_F)/kT, the integrand satisfies

1/(1 + eᵘ) = e⁻ᵘ/(1 + e⁻ᵘ) = −d/du ln(1 + e⁻ᵘ).

The upper limit contributes zero, and the lower limit is u = −E_F/kT. Thus

n = D kT ln[1 + exp(E_F/kT)].

Differentiating with respect to E_F at fixed T gives

C_q(T) = e²D exp(E_F/kT)/[1 + exp(E_F/kT)]
= e²D/[1 + exp(−E_F/kT)].

The factor multiplying e²D is the occupation of a state at the subband bottom. The degenerate result therefore requires that state to be almost full.

At 300 K, kT = 0.02585 eV and E_F/kT = 3.87. The factor is 1/(1 + e⁻³·⁸⁷) = 0.9795, so

C_q(300 K) = 0.9795 × 2.878 = 2.82 µF/cm².

The degenerate formula exceeds this 300 K value by about 2%. The density is 1.81×10¹² cm⁻², against 1.80×10¹² cm⁻² at zero temperature with the same E_F.

In the opposite limit, μ lies many kT below the subband bottom, so E_F is negative. Then ln(1 + y) ≈ y for y = exp(E_F/kT), which gives n ≈ D kT y and C_q ≈ e²D y. Eliminating y,

C_q ≈ e²n/(kT).

The mass has disappeared. A dilute gas has a quantum capacitance set by its density and temperature, so the value 2.88 µF/cm² cannot be used near or below threshold.

**(c) Comparison with the insulator**

The insulator capacitance is

Cₒₓ = κₒₓε₀/t = 2.88 µF/cm².

To express C_q as an SiO₂ thickness t_q, set κₒₓε₀/t_q = 4mᵣε₀/a_B:

t_q = κₒₓa_B/(4mᵣ)
= 3.9 × 0.052918 nm/(4 × 0.043)
= 1.20 nm.

The two capacitances are equal to the accuracy of the inputs. This is a numerical coincidence between the chosen EOT and the chosen mass.

To combine them, let ε₁ be the subband energy measured from the conduction-band edge at the insulator surface. The Fermi level lies ε₁ + E_F above that edge. Adding the voltage across the insulator gives

V = V₀ + en/Cₒₓ + (ε₁ + E_F)/e.

V₀ contains the work-function difference and any fixed charge, both held constant. Differentiate with respect to the charge en:

1/C_g = dV/d(en)
= 1/Cₒₓ + (1/e²) dE_F/dn + (1/e²) dε₁/dn.

The second term is 1/C_q. If all the charge lies at the surface, adding charge creates no potential difference inside the channel. Then ε₁ does not change and the third term vanishes. In the degenerate limit,

C_g = CₒₓC_q/(Cₒₓ + C_q) = 1.44 µF/cm².

This is half of Cₒₓ. Half of a small gate-voltage step falls across the insulator, and the other half raises the Fermi level within the subband.

In terms of thickness, C_g = κₒₓε₀/(t + t_q). For t much larger than t_q the insulator controls the result. For t much smaller than t_q, C_g approaches C_q, and further thinning gains little. Reducing t from 1.2 to 0.6 nm, with the channel unchanged, doubles Cₒₓ but raises C_g by the factor 2.4/1.8 = 1.33.

**(d) Charge at a finite depth**

Let z be the depth below the insulator, p(z) the normalized probability density, and N(z) the fraction of electrons between 0 and z. Thus p = dN/dz. Since no field leaves the back of the well, Gauss's law relates the field at z to the electrons beyond it:

F(z) = en[1 − N(z)]/ε, with ε = κε₀.

For a positive gate this field points into the channel. The electron potential energy U rises in the direction of the field, so dU/dz = eF. With U(0) = 0,

U(z) = (e²n/ε) ∫₀ᶻ [1 − N(z′)] dz′.

At low density, first-order perturbation theory gives the change of ε₁ as the average of U in the unperturbed state. Integrate by parts, using −(1 − N) as an antiderivative of p:

Δε₁ = ∫₀ᵂ pU dz
= [−(1 − N)U]₀ᵂ + ∫₀ᵂ (1 − N)(dU/dz) dz.

The boundary term vanishes because U(0) = 0 and N(W) = 1. Therefore

Δε₁ = e²nd/ε, d = ∫₀ᵂ (1 − N)² dz.

The third term in 1/C_g is then 1/C_c = d/ε, where C_c is the centroid capacitance. The length d is not the mean depth, which is ∫₀ᵂ (1 − N) dz. Because 1 − N lies between zero and one, its square is no larger, and d cannot exceed the mean depth.

For the lowest state of the well, p = (2/W) sin²(πz/W). With s = z/W,

1 − N = (1 − s) + sin(2πs)/(2π).

Squaring and integrating over s from 0 to 1 gives three terms:

∫(1 − s)² ds = 1/3,

(1/π) ∫(1 − s) sin(2πs) ds = (1/π)(1/(2π)) = 1/(2π²),

(1/(4π²)) ∫sin²(2πs) ds = 1/(8π²).

The sum is

d/W = 1/3 + 5/(8π²) = 0.397.

For W = 10 nm, d = 3.97 nm, while the mean depth is 5 nm. A numerical solution of the coupled Schrödinger and Poisson equations at very low density also gives 3.97 nm.

At the density of part (b), the field changes the wavefunction. The general definition 1/C_c = (1/e²) dε₁/dn still applies, but the low-density value of d does not. The numerical solution gives an effective length of 3.55 nm. Its mean depth is 4.72 nm, so the charge has moved towards the insulator. The corresponding capacitance is C_c = 3.46 µF/cm², and

1/C_g = 1/2.878 + 1/2.819 + 1/3.464 = 0.991 cm²/µF

C_g = 1.01 µF/cm².

In a separate test, the gate voltage was varied in a Schrödinger–Poisson calculation that included the insulator. The resulting change of charge gave 1.0092 µF/cm², equal to the series result to the digits printed.

The finite charge depth and the small thermal correction together lower C_g by about 30% relative to the ideal 1.44 µF/cm². Nearly all of this comes from the depth. The quantum capacitance itself has hardly changed. It is one of three comparable terms, and should not be identified with the whole difference between Cₒₓ and C_g.

**Comparison with a real gate stack**

A 10 nm InGaAs quantum well under a high-k insulator with an EOT near 1 nm is a realistic research structure. The material parameters used here are rough typical values. Of the corrections estimated here, nonparabolicity changes C_q most: the first variation below raises the degenerate C_q by about 38% and C_g by 11 to 13%. Interface traps also matter. A density of 10¹² eV⁻¹ cm⁻² adds 0.16 µF/cm² if the traps follow the measuring signal. They act in parallel with the series pair C_q and C_c, raising that branch from 1.55 to 1.71 µF/cm² and the measured C_g to about 1.07 µF/cm². This increase does not represent mobile channel charge. A real back barrier is finite as well. For a 0.5 eV barrier with an electron mass of 0.075m₀, the wavefunction amplitude decays over about 1.1 nm, so the hard-wall well is too narrow. With the heavier barrier mass included in the matching condition, the lowest level without a field falls from 0.087 to 0.063 eV, as in a hard-wall well 11.7 nm wide. At the density of part (b) the effective length rises from 3.55 to about 3.9 nm, and C_g falls to about 0.99 µF/cm².

The following effects are small for these numbers; exchange, which is not, is estimated in the second variation. In the parabolic model, the second subband lies 0.257 eV above the first and would add 0.23% to C_q. Nonparabolicity brings the subbands closer and raises this share to roughly 2% in the hard-wall well. The finite back barrier narrows the spacing as well: it gives about 3.5% in the parabolic model and roughly 7% together with nonparabolicity, which is no longer negligible. The Fermi level is 0.276 eV above the band edge at the insulator. For satellite valleys 0.5 eV above that edge, the Boltzmann factor is 1.7×10⁻⁴, before allowing for their larger density of states. An insulator of relative permittivity 18 would be 5.5 nm thick, with a field of 0.18 MV/cm due to the channel charge. For a rectangular barrier 2 eV above the channel band edge at the insulator, with a tunnelling mass of 0.2m₀, the exponential factor in the direct-tunnelling transmission is about 3×10⁻¹⁵ for an electron at the Fermi level, 0.276 eV above that edge, and about 1×10⁻¹⁵ at the subband bottom. This estimate omits the prefactor and does not describe leakage through defects.

**Variation 1: a nonparabolic band**

Let the energy E, measured from the band edge, obey

E(1 + αE) = γ, γ = ħ²(k² + π²/W²)/(2m).

Use α = 1.2 eV⁻¹, a rough value, and keep the zero-temperature density of 1.80×10¹² cm⁻² fixed. What happens to C_q?

The momentum count is unchanged, so n = k_F²/(2π). At the Fermi level, γ equals a constant plus n/D. Hence dn = D dγ, and differentiating the dispersion gives

dn/dE = D dγ/dE = D(1 + 2αE).

The positive root of αE² + E − γ = 0 satisfies 1 + 2αE = √(1 + 4αγ). Thus

C_q = e²D √(1 + 4αγ).

The confinement part of γ is 0.0874 eV, and the in-plane part at this density is 0.10 eV. With γ = 0.1874 eV,

√(1 + 4 × 1.2 × 0.1874) = 1.378.

A count of momentum states with this dispersion also gives 1.378. The degenerate quantum capacitance rises to about 3.97 µF/cm², and its equivalent SiO₂ thickness falls to 0.87 nm. With the thermal factor and C_c of the parabolic calculation held fixed, C_g rises from 1.01 to 1.12 µF/cm². Both held quantities do change: in a self-consistent nonparabolic calculation at 300 K and the density of part (b), E_F falls to 0.075 eV, the effective length falls to about 3.4 nm, and C_g is 1.13 µF/cm² with one subband and 1.14 µF/cm² with the higher subbands included.

This correction treats 0.043 as the mass at the band edge. If 0.043 already describes the density of states at the Fermi level, the factor must not be applied again. For α → 0 it becomes one, as required.

**Variation 2: exchange between the electrons**

Estimate the first-order exchange correction at zero temperature. Treat the parabolic electron gas as an unpolarized sheet of zero thickness in a medium of permittivity ε.

The two-dimensional Coulomb interaction is e²/(2εq) at momentum transfer q. An electron at the Fermi circle exchanges with occupied states of the same spin, which changes its energy by

Σ = −∫ d²q/(2π)² · e²/(2εq).

Use polar coordinates centred on that electron's momentum. The occupied circle covers −π/2 < θ < π/2 and 0 < q < 2k_F cos θ. The factor q in the area element cancels 1/q:

Σ = −e²/(8π²ε) ∫ 2k_F cos θ dθ = −e²k_F/(2π²ε).

To first order, this is the exchange contribution to μ. From n = k_F²/(2π), dk_F/dn = π/k_F, so

dΣ/dn = −e²/(2πεk_F).

Dividing by the kinetic term 1/D gives the relative change of 1/C_q:

−2/(πk_F a*), a* = κa_B/mᵣ.

Here a* = 13.9 × 0.052918 nm/0.043 = 17.1 nm and k_F = 0.336 nm⁻¹. The change is −11%, which makes C_q about 12% larger. The sign is negative because the exchange lowering of μ grows with density: it reduces the rise of μ when electrons are added.

This is an estimate of scale. For this well it is too large: k_F W is about 3.4, so the charge is not a thin sheet on the scale of the electron spacing, and its finite thickness reduces the correction to C_q to roughly 5%. Screening by the gate weakens the interaction slightly further, and correlation has been left out. For the thin sheet at zero temperature, the relative correction grows as n^(−1/2) when the density falls, so the first-order treatment becomes unreliable once k_F a* is no longer large. At 300 K this growth does not continue once the gas ceases to be degenerate.

Computed results

```
Mass ratio: 0.043
Insulator EOT: 1.20 nm
SiO2 relative permittivity: 3.9
Bohr radius: 0.052918 nm
Density of states: 1.7962e+13 eV^-1 cm^-2
Density of states by counting: 1.7961e+13 eV^-1 cm^-2
Degenerate quantum capacitance: 2.8779 uF/cm2
Same, converted: 0.02878 F/m2
Insulator capacitance: 2.8776 uF/cm2
Thickness equivalent to C_q: 1.1999 nm
Ideal series capacitance: 1.4389 uF/cm2
Ideal series / insulator capacitance: 0.5000
Temperature: 300 K
kT: 0.02585 eV
Fermi level above subband bottom: 0.10 eV
Density at zero temperature: 1.7962e+12 cm^-2
Density at 300 K: 1.8058e+12 cm^-2
Thermal factor of C_q: 0.9795
C_q at 300 K: 2.8190 uF/cm2
Channel width: 10.0 nm
Channel relative permittivity (rough): 13.9
Flat-well confinement energy: 0.0874 eV
Low-density centroid length, formula: 3.9666 nm
Low-density centroid length, numerical: 3.9653 nm
Differential centroid length at 300 K density: 3.5525 nm
Mean charge depth at 300 K density: 4.7239 nm
Centroid capacitance: 3.4644 uF/cm2
Three-element gate capacitance: 1.0092 uF/cm2
Gate-driven numerical capacitance: 1.0092 uF/cm2
Nonparabolicity (rough): 1.2 eV^-1
Nonparabolic factor of C_q: 1.3783
Nonparabolic factor by counting: 1.3784
Gate capacitance with centroid and nonparabolicity: 1.1192 uF/cm2
Fermi wave number: 0.3359 nm^-1
Strict-2D exchange change of 1/C_q: -11.08 %
Second-subband spacing: 0.2570 eV
Second-subband addition to C_q: 0.230 %
Fermi level above channel edge at insulator: 0.2757 eV
Satellite-valley separation (rough): 0.5 eV
Satellite-valley Boltzmann factor: 1.70e-04
Interface-trap density (rough): 1.0e+12 eV^-1 cm^-2
Interface-trap capacitance: 0.1602 uF/cm2
Trap capacitance / C_q: 5.57 %
Back barrier (rough): 0.5 eV
Back-barrier mass ratio (rough): 0.075
Back-barrier amplitude decay length: 1.110 nm
High-k relative permittivity (rough): 18.0
High-k physical thickness: 5.54 nm
High-k field from channel charge: 0.182 MV/cm
High-k barrier above channel edge (rough): 2.0 eV
High-k tunnelling mass ratio (rough): 0.2
High-k WKB transmission factor: 3.36e-15
```
